# Doppler Shift of an Argon-Ion Absorption Line at the Bohm Speed: a numerical check

```python
"""
Result under test: argon ions moving along a laser beam at the Bohm speed
u_B = sqrt(T_e/M) absorb when the laser is tuned ABOVE the rest frequency by
u_B/lambda0, about 4.0 GHz for T_e = 3 eV and lambda0 = 668.6 nm.
T_e, T_i: electron and ion temperatures as energies; M: ion mass;
lambda0: vacuum wavelength of the absorption (pump) line of the ion at rest.
SI units are used inside the program unless a name says otherwise.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

mp.mp.dps = 50
eV = const.e
c = const.c

# Inputs; discharge values are rough typical ones for low-pressure etching.
# Ti is typical of the bulk plasma; using it for the spread of ion speeds at
# the sheath edge is an assumption.
Te_eV, Ti_eV = 3.0, 0.05
mass_u = 39.95
wavelength = 668.6e-9
fluorescence_wavelength = 443e-9
pressure_mTorr, gas_temperature = 1.0, 300.0
plasma_density_cm3 = 1e10
cross_section = 1e-18
upper_lifetime = 10e-9
stray_field = 1e-4
air_index_excess = 2.8e-4
misalignment_deg = 10.0

Te, Ti = Te_eV * eV, Ti_eV * eV
M = mass_u * const.atomic_mass
bohm_speed = np.sqrt(Te / M)
rest_frequency = c / wavelength
shift = bohm_speed / wavelength

# --- Marginal sheath speed from the integrated space charge ---
nodes, weights = np.polynomial.legendre.leggauss(24)


def space_charge(drop, drift, half_width):
    """(n_i - n_e)/n_edge after an energy drop, flat ion distribution."""
    v = drift + half_width * nodes
    ions = 0.5 * np.sum(weights * v / np.sqrt(v**2 + 2 * drop / M))
    return ions - np.exp(-drop / Te)


def field_energy(drift, half_width, max_drop):
    """Mean space charge over the drop; must not be negative."""
    drops = 0.5 * max_drop * (nodes + 1)
    values = [space_charge(d, drift, half_width) for d in drops]
    return 0.5 * np.dot(weights, values)


small_drop = 1e-3 * Te
cold_threshold = brentq(field_energy, 1500, 5000, args=(0.0, small_drop))
# The finite drop moves the threshold by a few parts in ten thousand
assert abs(cold_threshold / bohm_speed - 1) < 1e-3
assert all(space_charge(y * Te, bohm_speed, 0.0) > 0
           for y in np.linspace(0.01, 10, 300))
assert space_charge(small_drop, 0.9 * bohm_speed, 0.0) < 0

flat_half_width = np.sqrt(3 * Ti / M)  # variance of flat distribution = Ti/M
warm_threshold = brentq(field_energy, 1500, 5000,
                        args=(flat_half_width, small_drop))
warm_speed = np.sqrt((Te + 3 * Ti) / M)
assert abs(warm_threshold / warm_speed - 1) < 1e-3

# --- Quasineutral presheath, in units of centre density and Bohm speed ---


def presheath_slopes(x, state):
    n, u = state
    matrix = np.array([[u, n], [u**2 + 1, 2 * n * u]])
    return np.linalg.solve(matrix, [1.0, 0.0])


positions = np.array([0.2, 0.4, 0.49, 0.499])
flow = solve_ivp(presheath_slopes, (0, positions[-1]), [1.0, 0.0],
                 t_eval=positions, rtol=1e-10, atol=1e-12)
assert flow.success
n_flow, u_flow = flow.y
assert np.allclose(u_flow / (1 + u_flow**2), positions, rtol=1e-6)
assert np.allclose(n_flow, 1 / (1 + u_flow**2), rtol=1e-6)
assert np.all(np.diff(u_flow) > 0) and 0.9 < u_flow[-1] < 1

# --- Doppler shift from crossings of wave crests and the moving ion ---


def frequency_seen(laser_frequency, speed, cosine):
    crests, start = 1000, mp.mpf(1)
    light, v = mp.mpf(c), mp.mpf(speed)
    times = []
    for number in (0, crests):
        lines = mp.matrix([[light, -1], [-v * cosine, 1]])
        right = mp.matrix([light * number / laser_frequency, start])
        times.append(mp.lu_solve(lines, right)[0])
    proper_time = (times[1] - times[0]) * mp.sqrt(1 - (v / light)**2)
    return crests / proper_time


nu0 = mp.mpf(c) / mp.mpf(wavelength)


def exact_shift(speed, cosine):
    ratio = mp.findroot(
        lambda r: frequency_seen(r * nu0, speed, cosine) / nu0 - 1,
        (mp.mpf(1), mp.mpf('1.001')))
    return (ratio - 1) * nu0


along = exact_shift(bohm_speed, mp.mpf(1))
against = exact_shift(bohm_speed, mp.mpf(-1))
oblique = exact_shift(bohm_speed, mp.mpf('0.5'))
first_order = mp.mpf(bohm_speed) / mp.mpf(wavelength)
beta = mp.mpf(bohm_speed) / c
second_order = nu0 * beta**2 / 2
assert abs(along / first_order - 1) < 1e-5
assert abs(against / first_order + 1) < 1e-5
assert abs(oblique / (first_order / 2) - 1) < 1e-5
assert abs((along - first_order) / second_order - 1) < 1e-4
closed_form = nu0 * (mp.sqrt((1 + beta) / (1 - beta)) - 1)
assert abs(along / closed_form - 1) < mp.mpf('1e-25')
assert abs(float(along) / 1e9 - 4.0) < 0.05

wavelength_change = float(mp.mpf(c) / (nu0 + along) - mp.mpf(wavelength))
assert abs(wavelength_change / (-wavelength * bohm_speed / c) - 1) < 1e-4

# --- Thermal width from the half-height points of the absorption signal ---


def signal_minus_half(detuning):
    v = wavelength * detuning
    return np.exp(-M * (v - bohm_speed)**2 / (2 * Ti)) - 0.5


upper = brentq(signal_minus_half, shift, shift + 5e9)
lower = brentq(signal_minus_half, shift - 5e9, shift)
thermal_width = np.sqrt(8 * np.log(2) * Ti / M) / wavelength
assert abs((upper - lower) / thermal_width - 1) < 1e-8

# --- Photon recoil of an ion at rest from energy and momentum balance ---
recoil_energy_ratio = mp.mpf(const.h) * nu0 / (2 * mp.mpf(M) * c**2)
recoil_root = mp.findroot(lambda r: r - 1 - r**2 * recoil_energy_ratio,
                          (mp.mpf(1), mp.mpf('1.001')))
recoil_shift = const.h / (2 * M * wavelength**2)
assert abs(float((recoil_root - 1) * nu0) / recoil_shift - 1) < 1e-6

# --- Sizes of some further effects and of common errors ---
# Not included: the spread in speed of ions created at different places
kinetic_energy_eV = 0.5 * M * bohm_speed**2 / eV
wrong_energy_shift = np.sqrt(2 * Te / M) / wavelength
wrong_line_shift = bohm_speed / fluorescence_wavelength
tilted_shift = shift * np.cos(np.radians(misalignment_deg))
natural_width = 1 / (2 * np.pi * upper_lifetime)
zeeman = const.physical_constants['Bohr magneton'][0] * stray_field / const.h
gas_density = (pressure_mTorr * 1e-3 * const.torr
               / (const.k * gas_temperature))
free_path = 1 / (gas_density * cross_section)
debye = np.sqrt(const.epsilon_0 * Te / (plasma_density_cm3 * 1e6 * eV**2))
assert debye < 0.05 * free_path
assert max(natural_width, zeeman, recoil_shift) < 0.01 * shift

print(f"Electron temperature: {Te_eV:.2f} eV")
print(f"Ion temperature (rough): {Ti_eV:.3f} eV")
print(f"Ion mass: {mass_u:.2f} u = {M:.4e} kg")
print(f"Pump wavelength in vacuum: {wavelength*1e9:.1f} nm")
print(f"Rest frequency: {rest_frequency/1e12:.2f} THz")
print(f"Bohm speed: {bohm_speed:.1f} m/s")
print(f"Bohm speed / speed of light: {bohm_speed/c:.3e}")
print(f"Marginal speed from space charge, cold: {cold_threshold:.1f} m/s")
print(f"Presheath u/u_B at 99.8% of its length: {u_flow[-1]:.3f}")
print(f"Ion kinetic energy at Bohm speed: {kinetic_energy_eV:.3f} eV")
print(f"Doppler shift, first order: {shift/1e9:.3f} GHz")
print(f"Doppler shift, crest crossings: {float(along)/1e9:.3f} GHz")
print(f"Shift for opposite motion: {float(against)/1e9:.3f} GHz")
print(f"Laser wavelength change: {wavelength_change*1e12:.3f} pm")
print(f"Speed corresponding to 1 GHz: {wavelength*1e9:.1f} m/s")
print(f"Wrong: 3 eV as kinetic energy: {wrong_energy_shift/1e9:.3f} GHz")
print(f"Fluorescence wavelength (rough): "
      f"{fluorescence_wavelength*1e9:.0f} nm")
print(f"Wrong: fluorescence wavelength: {wrong_line_shift/1e9:.2f} GHz")
print(f"Warm-ion marginal speed, formula: {warm_speed:.1f} m/s")
print(f"Warm-ion marginal speed, integral: {warm_threshold:.1f} m/s")
print(f"Warm-ion shift: {warm_speed/wavelength/1e9:.3f} GHz")
print(f"Thermal full width at half height: {thermal_width/1e9:.3f} GHz")
print(f"Beam misalignment considered: {misalignment_deg:.0f} degrees")
print(f"Shift with this misalignment: {tilted_shift/1e9:.3f} GHz")
print(f"Second-order Doppler term: {float(second_order)/1e3:.1f} kHz")
print(f"Photon recoil shift: {recoil_shift/1e3:.1f} kHz")
print(f"Upper-level lifetime (rough): {upper_lifetime*1e9:.0f} ns")
print(f"Natural width: {natural_width/1e6:.0f} MHz")
print(f"Stray magnetic field (rough): {stray_field*1e4:.0f} G")
print(f"Zeeman scale, unit g factor: {zeeman/1e6:.1f} MHz")
print(f"Refractive index of air minus 1 (rough): {air_index_excess:.1e}")
print(f"Air/vacuum confusion, change of shift: "
      f"{shift*air_index_excess/1e6:.1f} MHz")
print(f"Gas pressure: {pressure_mTorr:.0f} mTorr")
print(f"Gas temperature: {gas_temperature:.0f} K")
print(f"Ion-neutral cross-section (rough): {cross_section*1e4:.0e} cm2")
print(f"Ion mean free path: {free_path*1e2:.1f} cm")
print(f"Plasma density: {plasma_density_cm3:.0e} cm^-3")
print(f"Debye length with centre density: {debye*1e2:.4f} cm")
print(f"Debye length / mean free path: {debye/free_path:.4f}")
print("PASS")
```

It prints:

```
Electron temperature: 3.00 eV
Ion temperature (rough): 0.050 eV
Ion mass: 39.95 u = 6.6339e-26 kg
Pump wavelength in vacuum: 668.6 nm
Rest frequency: 448.39 THz
Bohm speed: 2691.7 m/s
Bohm speed / speed of light: 8.979e-06
Marginal speed from space charge, cold: 2690.8 m/s
Presheath u/u_B at 99.8% of its length: 0.939
Ion kinetic energy at Bohm speed: 1.500 eV
Doppler shift, first order: 4.026 GHz
Doppler shift, crest crossings: 4.026 GHz
Shift for opposite motion: -4.026 GHz
Laser wavelength change: -6.003 pm
Speed corresponding to 1 GHz: 668.6 m/s
Wrong: 3 eV as kinetic energy: 5.694 GHz
Fluorescence wavelength (rough): 443 nm
Wrong: fluorescence wavelength: 6.08 GHz
Warm-ion marginal speed, formula: 2758.2 m/s
Warm-ion marginal speed, integral: 2757.2 m/s
Warm-ion shift: 4.125 GHz
Thermal full width at half height: 1.224 GHz
Beam misalignment considered: 10 degrees
Shift with this misalignment: 3.965 GHz
Second-order Doppler term: 18.1 kHz
Photon recoil shift: 11.2 kHz
Upper-level lifetime (rough): 10 ns
Natural width: 16 MHz
Stray magnetic field (rough): 1 G
Zeeman scale, unit g factor: 1.4 MHz
Refractive index of air minus 1 (rough): 2.8e-04
Air/vacuum confusion, change of shift: 1.1 MHz
Gas pressure: 1 mTorr
Gas temperature: 300 K
Ion-neutral cross-section (rough): 1e-14 cm2
Ion mean free path: 3.1 cm
Plasma density: 1e+10 cm^-3
Debye length with centre density: 0.0129 cm
Debye length / mean free path: 0.0041
PASS
```
